# Why Eutectic Silicon Forms Flakes Despite Its Low Volume Fraction: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: a small minority fraction favours eutectic rods only for
# isotropic interface energy and easy attachment; Al-Si violates both premises.
# f: Si volume fraction; chi: Si indicator on the front; S: interface area/volume;
# E = sum |chi_k|^2/|k| (k nonzero): diffusion length of the pattern.
# Balance: dS*dT = Gpp*C0^2*v*E/D + sigma*S. The product E*S has no spacing.
# Facet barrier: W = pi*beta^2/(h*dg), beta = step energy, h = layer height.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j1
from scipy.sparse import csr_matrix, diags, identity, kron
from scipy.sparse.linalg import cg

R_gas, k_B, N_A = const.R, const.k, const.N_A

# ---------- rough material inputs ----------
T_eut = 850.0                       # K
w_eut, w_alpha = 0.126, 0.016       # mass fractions of Si
rho_al, rho_si = 2.70, 2.33         # g/cm3, cold
expand_al, expand_si = 26e-6, 4e-6  # mean linear expansion, 1/K
M_al, M_si = 26.98, 28.09           # g/mol
a_al, a_si = 0.405e-9, 0.543e-9     # cubic lattice parameters, m
H_al, H_si = 10.7e3, 50.0e3         # fusion enthalpies, J/mol
Tm_al, Tm_si = 933.0, 1687.0        # K
speed, diffusivity = 10e-6, 5e-9    # m/s, m2/s
sigma = 0.3                         # Al/Si interface energy, J/m2
step_energy = 2e-11                 # Si {111} step, J/m
attempt_rate = 1e12                 # 1/s per site
facet_side = 1e-6                   # m
thermal_gradient = 1e4              # K/m


# ---------- volume fraction ----------
def volume_fraction(w_total, w_matrix, density_al, density_si):
    w = (w_total - w_matrix) / (1 - w_matrix)
    return (w / density_si) / (w / density_si + (1 - w) / density_al)


heating = T_eut - 293.0
rho_al_hot = rho_al / (1 + expand_al * heating)**3
rho_si_hot = rho_si / (1 + expand_si * heating)**3
f_hot = volume_fraction(w_eut, w_alpha, rho_al_hot, rho_si_hot)
f_cold = volume_fraction(w_eut, 0.0, rho_al, rho_si)
f_low = volume_fraction(w_eut - 0.005, w_alpha, rho_al_hot, rho_si_hot)
f_high = volume_fraction(w_eut + 0.005, w_alpha, rho_al_hot, rho_si_hot)

# independent road: count atoms and use crystal cell volumes
atoms_si, atoms_al = w_eut / M_si, (1 - w_eut) / M_al
vol_si, vol_al = atoms_si * a_si**3 / 8, atoms_al * a_al**3 / 4
f_cells = vol_si / (vol_si + vol_al)
assert abs(f_cells - f_cold) < 0.002   # rounded densities and cell lengths
# hot case: component masses solved as a linear system
masses = np.linalg.solve([[1 - w_alpha, 0], [w_alpha, 1]], [1 - w_eut, w_eut])
volumes = masses / np.array([rho_al_hot, rho_si_hot])
assert abs(volumes[1] / volumes.sum() - f_hot) < 1e-12

# ---------- equal-spacing geometric thresholds ----------
cell_hex = np.sqrt(3) / 2


def rod_area(f, cell):
    radius = np.sqrt(f * cell / np.pi)
    return 2 * np.pi * radius / cell


f_square = brentq(lambda f: rod_area(f, 1.0) - 2, 0.01, 0.7)
f_hex = brentq(lambda f: rod_area(f, cell_hex) - 2, 0.01, 0.7)
assert abs(f_square - 1 / np.pi) < 1e-10
assert abs(f_hex - np.sqrt(3) / (2 * np.pi)) < 1e-10


# ---------- diffusion lengths at unit spacing ----------
def E_lamella(f, terms=4000):
    n = np.arange(1, terms + 1)
    return np.sum(np.sin(n * np.pi * f)**2 / (n * np.pi)**3)


def E_rod(f, cutoff=120):
    m, n = np.meshgrid(np.arange(-cutoff, cutoff + 1),
                       np.arange(-cutoff, cutoff + 1))
    q2 = (m * m + m * n + n * n).ravel()
    wave = 4 * np.pi / np.sqrt(3) * np.sqrt(q2[q2 > 0])
    radius = np.sqrt(f * cell_hex / np.pi)
    x = wave * radius
    return np.sum((2 * f * j1(x) / x)**2 / wave)


def E_finite_volume(chi, length_x, length_y, first_dz, layers):
    """Solve Laplace's equation above a mirrored cell with imposed flux."""
    ny, nx = chi.shape
    dz = first_dz * 1.17**np.arange(layers)

    def neumann(n, length):
        d = np.diff(np.eye(n), axis=0)
        return csr_matrix(d.T @ d * (n / length)**2)

    lateral = (kron(identity(ny), neumann(nx, length_x))
               + kron(neumann(ny, length_y), identity(nx)))
    link = 2 / (dz[:-1] + dz[1:])
    main = np.zeros(layers)
    main[:-1] += link
    main[1:] += link
    main[-1] += 2 / dz[-1]
    vertical = diags([-link, main, -link], [-1, 0, 1])
    matrix = (kron(diags(dz), lateral)
              + kron(vertical, identity(nx * ny))).tocsr()
    flux = (chi.mean() - chi).ravel()
    rhs = np.zeros(layers * nx * ny)
    rhs[:nx * ny] = flux
    solution, info = cg(matrix, rhs, M=diags(1 / matrix.diagonal()))
    assert info == 0
    surface = solution[:nx * ny] + flux * dz[0] / 2
    return np.mean(surface * flux)


nx, ny, sub = 36, 62, 8
xs = (np.arange(nx * sub) + 0.5) * 0.5 / (nx * sub)
ys = (np.arange(ny * sub) + 0.5) * cell_hex / (ny * sub)
X, Y = np.meshgrid(xs, ys)
r2 = f_hot * cell_hex / np.pi
inside = (X**2 + Y**2 < r2) | ((X - 0.5)**2 + (Y - cell_hex)**2 < r2)
chi_rod = inside.reshape(ny, sub, nx, sub).mean(axis=(1, 3))
E_rod_fv = E_finite_volume(chi_rod, 0.5, cell_hex, 0.004, 28)
x_lam = (np.arange(200 * 50) + 0.5) * 0.5 / (200 * 50)
chi_lam = (x_lam < f_hot / 2).reshape(200, 50).mean(axis=1)[None, :]
E_lam_fv = E_finite_volume(chi_lam, 0.5, 1.0, 0.001, 36)
E_r, E_l = E_rod(f_hot), E_lamella(f_hot)
# finite cells blur the phase edge, hence a few percent
assert abs(E_rod_fv / E_r - 1) < 0.03
assert abs(E_lam_fv / E_l - 1) < 0.03


def product_ratio(f, cutoff=120):
    return E_rod(f, cutoff) * rod_area(f, cell_hex) / (2 * E_lamella(f))


f_star = brentq(lambda f: product_ratio(f) - 1, 0.15, 0.45)
f_star_coarse = brentq(lambda f: product_ratio(f, 60) - 1, 0.15, 0.45)
assert abs(f_star - f_star_coarse) < 1e-3
assert f_hot < f_star and f_cold < f_star
ratio = product_ratio(f_hot)


# ---------- free-energy balance checked on an ideal model eutectic ----------
def liquidus_al(c):
    return 1 / (1 / Tm_al - R_gas * np.log(1 - c) / H_al)


def liquidus_si(c):
    return 1 / (1 / Tm_si - R_gas * np.log(c) / H_si)


c_mod = brentq(lambda c: liquidus_al(c) - liquidus_si(c), 1e-4, 0.5)
T_mod = liquidus_al(c_mod)
dc = 1e-5
slope_a = -(liquidus_al(c_mod + dc) - liquidus_al(c_mod - dc)) / (2 * dc)
slope_b = (liquidus_si(c_mod + dc) - liquidus_si(c_mod - dc)) / (2 * dc)
V_test, S_test, E_test = 1e-5, 1e6, 2e-8
energy_a, energy_b, angle_a = 0.16, 0.35, np.pi / 6
angle_b = np.arccos(energy_a * np.cos(angle_a) / energy_b)
shift_a = (energy_a * V_test * T_mod / H_al
           * S_test * np.sin(angle_a) / (1 - c_mod))
shift_b = energy_b * V_test * T_mod / H_si * S_test * np.sin(angle_b) / c_mod
gap = speed * E_test / (diffusivity * c_mod * (1 - c_mod))
# unknowns: common undercooling and liquid excess before the Al phase
dT_phases = np.linalg.solve([[1, -slope_a], [1, slope_b]],
                            [shift_a, slope_b * gap + shift_b])[0]
sigma_test = energy_a * np.sin(angle_a) + energy_b * np.sin(angle_b)
Gpp_test = R_gas * T_mod / (c_mod * (1 - c_mod) * V_test)
dS_test = ((1 - c_mod) * H_al + c_mod * H_si) / (T_mod * V_test)
dT_balance = (Gpp_test * speed * E_test / diffusivity
              + sigma_test * S_test) / dS_test
assert abs(dT_phases / dT_balance - 1) < 1e-5


# ---------- Al-Si undercooling ----------
def atom_fraction(w):
    return (w / M_si) / (w / M_si + (1 - w) / M_al)


c_eut, c_alpha = atom_fraction(w_eut), atom_fraction(w_alpha)
C0 = 1 - c_alpha
part_si = (c_eut - c_alpha) / C0
V_al, V_si = N_A * a_al**3 / 4, N_A * a_si**3 / 8
V_mean = (1 - part_si) * V_al + part_si * V_si
Gpp = R_gas * T_eut / (c_eut * (1 - c_eut) * V_mean)
dS = ((1 - part_si) * H_al + part_si * H_si) / (T_eut * V_mean)
drive = Gpp * C0**2 * speed / diffusivity


def best_growth(E_unit, S_unit, energy):
    def undercooling(log_spacing):
        spacing = np.exp(log_spacing)
        return (drive * E_unit * spacing + energy * S_unit / spacing) / dS
    best = minimize_scalar(undercooling, bounds=(np.log(1e-8), np.log(1e-3)),
                           method="bounded", options={"xatol": 1e-9})
    return best.fun, np.exp(best.x)


S_r = rod_area(f_hot, cell_hex)
dT_rod, spacing_rod = best_growth(E_r, S_r, sigma)
dT_lam, spacing_lam = best_growth(E_l, 2.0, sigma)
assert abs(dT_rod / (2 * np.sqrt(drive * sigma * E_r * S_r) / dS) - 1) < 1e-8
assert dT_rod < dT_lam
assert best_growth(E_l, 2.0, 0.99 * ratio * sigma)[0] < dT_rod
assert best_growth(E_l, 2.0, 1.01 * ratio * sigma)[0] > dT_rod

# ---------- rough or faceted: bond counting and mean-field layer free energy ----------
# Mean field puts the threshold at 2; an exactly solved layer orders only near 4.
normal = np.array([1, 1, 1])
grid = np.array(np.meshgrid([-1, 0, 1], [-1, 0, 1], [-1, 0, 1])).reshape(3, -1).T
fcc = grid[np.sum(grid**2, axis=1) == 2]
diamond = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
xi_al = np.mean(fcc @ normal == 0)
xi_si = np.mean(diamond @ normal != 3)   # bonds kept within one bilayer
alpha_al = xi_al * H_al / (R_gas * T_eut)
alpha_si = xi_si * H_si / (R_gas * T_eut)
alpha_si_pure = xi_si * H_si / (R_gas * Tm_si)


def minima(alpha):
    x = 1 / (1 + np.exp(-np.linspace(-12, 12, 4000)))
    F = alpha * x * (1 - x) + x * np.log(x) + (1 - x) * np.log(1 - x)
    return int(np.sum((F[1:-1] < F[:-2]) & (F[1:-1] < F[2:])))


assert minima(alpha_al) == 1
assert minima(alpha_si) == 2 and minima(alpha_si_pure) == 2

# ---------- layer nucleation on Si {111} ----------
height = a_si / np.sqrt(3)
site_area = np.sqrt(3) / 4 * a_si**2
sites_face = facet_side**2 / site_area
sites_corner = facet_side / (a_si / np.sqrt(2))
force_per_K = H_si / (T_eut * V_si)


def corner_factor(w):
    t = np.arccos(-w)
    return (t - np.sin(t) * np.cos(t)) / np.pi


def barrier_numeric(dT, w, beta):
    """Lowest saddle over circular-segment shapes; w = corner cost/beta."""
    def scaled(t):
        return (t + w * np.sin(t))**2 / (t - np.sin(t) * np.cos(t))
    shape = minimize_scalar(scaled, bounds=(0.05, np.pi), method="bounded",
                            options={"xatol": 1e-10})
    return beta**2 * shape.fun / (height * force_per_K * dT)


def barrier(dT, factor=1.0, beta=step_energy):
    return factor * np.pi * beta**2 / (height * force_per_K * dT)


for cost in (0.0, 0.3, 0.7):
    numeric = barrier_numeric(2.0, cost, step_energy)
    assert abs(numeric / barrier(2.0, corner_factor(cost)) - 1) < 1e-6
# full disc: maximize the free energy directly over its radius
areal = height * force_per_K * 2.0
disc = minimize_scalar(lambda u: -(2 * np.pi * step_energy * u * 1e-9
                                   - np.pi * (u * 1e-9)**2 * areal) * 1e19,
                       bounds=(0.01, 100), method="bounded")
assert abs(-disc.fun * 1e-19 / barrier(2.0) - 1) < 1e-6


def needed_undercooling(sites, factor=1.0, beta=step_energy):
    log_room = np.log(height * sites * attempt_rate / speed)
    return barrier(1.0, factor, beta) / (k_B * T_eut * log_room)


def layer_speed(dT, sites, factor=1.0):
    return (height * sites * attempt_rate
            * np.exp(-barrier(dT, factor) / (k_B * T_eut)))


dT_face = needed_undercooling(sites_face)
dT_corner = needed_undercooling(sites_corner, corner_factor(0.0))
dT_face_soft = needed_undercooling(sites_face, beta=step_energy / 2)
root = brentq(lambda t: np.log(height * sites_corner * attempt_rate / speed)
              - barrier_numeric(t, 0.0, step_energy) / (k_B * T_eut), 0.05, 50)
assert abs(root / dT_corner - 1) < 1e-6
speed_ratio = layer_speed(dT_corner, sites_face) / speed
assert dT_corner < dT_face and speed_ratio < 1e-3
assert dT_face > dT_lam
cost_limit = brentq(lambda w: needed_undercooling(sites_corner, corner_factor(w))
                    - dT_face, 0.0, 0.999)
peclet_shift = speed * spacing_lam / (4 * np.pi * diffusivity)
assert peclet_shift < 0.01


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Eutectic temperature", T_eut, "K")
show("Eutectic Si content", 100 * w_eut, "wt%")
show("Si dissolved in Al at eutectic", 100 * w_alpha, "wt%")
show("Cold density Al", rho_al, "g/cm3")
show("Cold density Si", rho_si, "g/cm3")
show("Hot density Al", rho_al_hot, "g/cm3")
show("Hot density Si", rho_si_hot, "g/cm3")
show("Si mass fraction as frozen", 100 * masses[1], "wt%")
show("Si volume fraction as frozen", 100 * f_hot, "vol%")
show("Same, eutectic 0.5 wt% lower", 100 * f_low, "vol%")
show("Same, eutectic 0.5 wt% higher", 100 * f_high, "vol%")
show("Cold Si fraction, all precipitated", 100 * f_cold, "vol%")
show("Cold fraction from crystal cells", 100 * f_cells, "vol%")
show("Equal-spacing threshold, square", f_square)
show("Equal-spacing threshold, hexagonal", f_hex)
show("Minimum-undercooling threshold", f_star)
show("Threshold shift, lattice cutoff 60 to 120", f_star - f_star_coarse, "", 2)
show("E/spacing rods, lattice sum", E_r)
show("E/spacing rods, finite volumes", E_rod_fv)
show("E/spacing lamellae, series", E_l)
show("E/spacing lamellae, finite volumes", E_lam_fv)
show("S*spacing rods", S_r)
show("ES ratio rods/lamellae = reversal energy ratio", ratio)
show("Growth speed", speed * 1e6, "um/s")
show("Liquid diffusivity", diffusivity, "m2/s")
show("Al/Si interface energy", sigma, "J/m2")
show("Minimum undercooling rods", dT_rod, "K", 3)
show("Minimum undercooling lamellae", dT_lam, "K", 3)
show("Rod advantage", dT_lam - dT_rod, "K", 2)
show("Rod centre distance", spacing_rod * 1e6, "um", 3)
show("Lamellar period", spacing_lam * 1e6, "um", 3)
show("Fusion enthalpy Al", H_al / 1e3, "kJ/mol")
show("Fusion enthalpy Si", H_si / 1e3, "kJ/mol")
show("In-layer bond fraction Al {111}", xi_al)
show("In-layer bond fraction Si {111}", xi_si)
show("Jackson parameter Al at eutectic", alpha_al, "", 3)
show("Jackson parameter Si at eutectic", alpha_si, "", 3)
show("Jackson parameter Si in pure melt", alpha_si_pure, "", 3)
show("Si step energy", step_energy, "J/m")
show("Si layer height", height * 1e9, "nm", 3)
show("Attempt rate per site", attempt_rate, "1/s")
show("Facet side", facet_side * 1e6, "um")
show("Flat-facet barrier, eutectic liquid at lamellar undercooling",
     barrier(dT_lam) / (k_B * T_eut), "kT", 3)
show("Undercooling of Si needed, flat facet", dT_face, "K", 3)
show("Undercooling of Si needed, free corner", dT_corner, "K", 3)
show("Facet/edge speed at corner undercooling", speed_ratio, "", 2)
show("Largest useful corner cost/step energy", cost_limit, "", 2)
show("Undercooling of Si needed, half step energy", dT_face_soft, "K", 3)
show("Neglected Peclet correction, longest wave", 100 * peclet_shift, "%", 2)
show("Neglected Si/Al molar volume excess", 100 * (V_si / V_al - 1), "%", 2)
show("Thermal gradient", thermal_gradient / 1e3, "K/mm")
show("Temperature change over one lamellar period",
     thermal_gradient * spacing_lam, "K", 2)
print("all tests passed")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 226, in <module>
    assert minima(alpha_al) == 1
           ^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was in the program's counting of minima, not in the physics. For aluminium the layer free energy has its single minimum at half coverage, but the symmetric grid had an even number of points, so the two middle points straddled that minimum with equal values and the strict comparison with both neighbours counted none. The program now counts changes of slope from falling to rising and ignores exactly flat steps, which finds a minimum wherever it lies relative to the grid. The tested quantity, the expected counts and all tolerances are unchanged.

The change:

```diff
@@ -219,7 +219,10 @@
 
 def minima(alpha):
-    x = 1 / (1 + np.exp(-np.linspace(-12, 12, 4000)))
+    """Count changes from falling to rising free energy; skip flat steps."""
+    x = 1 / (1 + np.exp(-np.linspace(-12, 12, 4001)))
     F = alpha * x * (1 - x) + x * np.log(x) + (1 - x) * np.log(1 - x)
-    return int(np.sum((F[1:-1] < F[:-2]) & (F[1:-1] < F[2:])))
+    trend = np.sign(np.diff(F))
+    trend = trend[trend != 0]
+    return int(np.sum((trend[:-1] < 0) & (trend[1:] > 0)))
 
 
```

The mended program passes:

```
Eutectic temperature: 850 K
Eutectic Si content: 12.6 wt%
Si dissolved in Al at eutectic: 1.6 wt%
Cold density Al: 2.7 g/cm3
Cold density Si: 2.33 g/cm3
Hot density Al: 2.586 g/cm3
Hot density Si: 2.314 g/cm3
Si mass fraction as frozen: 11.18 wt%
Si volume fraction as frozen: 12.33 vol%
Same, eutectic 0.5 wt% lower: 11.78 vol%
Same, eutectic 0.5 wt% higher: 12.88 vol%
Cold Si fraction, all precipitated: 14.31 vol%
Cold fraction from crystal cells: 14.3 vol%
Equal-spacing threshold, square: 0.3183
Equal-spacing threshold, hexagonal: 0.2757
Minimum-undercooling threshold: 0.3417
Threshold shift, lattice cutoff 60 to 120: -0.00011
E/spacing rods, lattice sum: 0.01067
E/spacing rods, finite volumes: 0.01067
E/spacing lamellae, series: 0.008513
E/spacing lamellae, finite volumes: 0.008527
S*spacing rods: 1.338
ES ratio rods/lamellae = reversal energy ratio: 0.8378
Growth speed: 10 um/s
Liquid diffusivity: 5e-09 m2/s
Al/Si interface energy: 0.3 J/m2
Minimum undercooling rods: 0.27 K
Minimum undercooling lamellae: 0.294 K
Rod advantage: 0.025 K
Rod centre distance: 1.73 um
Lamellar period: 2.37 um
Fusion enthalpy Al: 10.7 kJ/mol
Fusion enthalpy Si: 50 kJ/mol
In-layer bond fraction Al {111}: 0.5
In-layer bond fraction Si {111}: 0.75
Jackson parameter Al at eutectic: 0.757
Jackson parameter Si at eutectic: 5.31
Jackson parameter Si in pure melt: 2.67
Si step energy: 2e-11 J/m
Si layer height: 0.314 nm
Attempt rate per site: 1e+12 1/s
Facet side: 1 um
Flat-facet barrier, eutectic liquid at lamellar undercooling: 238 kT
Undercooling of Si needed, flat facet: 2.11 K
Undercooling of Si needed, free corner: 1.39 K
Facet/edge speed at corner undercooling: 3.7e-08
Largest useful corner cost/step energy: 0.42
Undercooling of Si needed, half step energy: 0.528 K
Neglected Peclet correction, longest wave: 0.038 %
Neglected Si/Al molar volume excess: 21 %
Thermal gradient: 10 K/mm
Temperature change over one lamellar period: 0.024 K
all tests passed
```
